# Exchange Narrowing of a Band Edge in a Uniform Carrier Gas: verification in Python

```python
"""
Exchange narrowing of a band edge by a uniform carrier gas.
Result under test: the conduction-band bottom falls by
    dE = (2/pi) * C * kF,   kF = (3 pi^2 n / g)^(1/3),   C = e^2/(4 pi eps0 eps)
n: carrier density, g: number of equivalent valleys, eps: relative permittivity,
kF: Fermi wave number of one valley, kappa: Thomas-Fermi screening wave number,
a_star: effective Bohr radius, r_s: mean spacing radius divided by a_star.
Correlation is computed in the dynamic random-phase approximation (RPA).
Reduced units in the functions: kF = hbar = mass = 1, so the Fermi energy is 1/2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi


# ---------- exchange of a filled Fermi sphere ----------
def exchange_shape(x):
    """Closed form of the exchange self-energy, relative to its value at k = 0."""
    if x == 1:
        return 0.5
    return 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


def shell_integral(x):
    """Same quantity from momentum integration over concentric shells."""
    def integrand(p):
        return p * np.log((x + p) / abs(x - p)) / (2 * x)
    if x < 1:
        return quad(integrand, 0, x)[0] + quad(integrand, x, 1)[0]
    return quad(integrand, 0, 1)[0]


def mean_distance(x):
    """Mean distance from an inner point to the surface of the unit sphere."""
    return 0.5 * quad(lambda u: -x * u + np.sqrt(1 - x * x * (1 - u * u)),
                      -1, 1, points=[0])[0]


for x in (0.3, 0.7, 1.0):
    assert abs(shell_integral(x) - exchange_shape(x)) < 1e-6
    assert abs(mean_distance(x) - exchange_shape(x)) < 1e-6

# Periodic box of side 1: fixed volume, growing number of occupied plane waves.
axis = np.arange(-30, 31)
m2 = (axis[:, None, None]**2 + axis[None, :, None]**2
      + axis[None, None, :]**2).ravel()
m2 = m2[m2 > 0].astype(float)
s = 0.01   # Gaussian splitting parameter of the Ewald sum
madelung = (1 / np.sqrt(pi * s) + 4 * pi * s
            - np.sum(np.exp(-s * 4 * pi**2 * m2) / (pi * m2)))
box_counts, box_shifts = [], []
for radius in (8, 15, 30):
    inside = m2[m2 <= radius**2]
    count = len(inside) + 1
    shift = np.sum(1 / inside) / pi + madelung
    formula = 2 / pi * (6 * pi**2 * count)**(1 / 3)
    assert abs(shift / formula - 1) < 3e-3   # finite-box shell effects
    box_counts.append(count)
    box_shifts.append(shift)
box_exponent = (np.log(box_shifts[-1] / box_shifts[0])
                / np.log(box_counts[-1] / box_counts[0]))
assert abs(box_exponent - 1 / 3) < 2e-3


# ---------- ellipsoidal valley, one heavy and two equal light masses ----------
def anisotropy_factor(heavy, light):
    """Mean radius of the Fermi ellipsoid over the equal-volume sphere radius."""
    dos = (heavy * light**2)**(1 / 3)
    a2, b2 = heavy / dos, light / dos
    radius = quad(lambda u: (u * u / a2 + (1 - u * u) / b2)**-0.5, 0, 1)[0]
    # second road: stretch the ellipsoid to a sphere before integrating
    stretched = quad(lambda u: 1 / (a2 * u * u + b2 * (1 - u * u)), 0, 1)[0]
    assert abs(radius - stretched) < 1e-8
    return radius


# ---------- finite temperature at fixed density ----------
def thermal_factor(t):
    """Exchange shift at k = 0 relative to zero temperature; t = kT/EF."""
    top = np.sqrt(1 + 45 * t)

    def moment(mu, power):
        return quad(lambda k: k**power * expit((mu - k * k) / t),
                    0, top, limit=200)[0]
    mu = brentq(lambda v: moment(v, 2) - 1 / 3, -5, 1.5)
    return moment(mu, 0)


assert abs((1 - thermal_factor(0.05)) / (pi**2 / 12 * 0.05**2) - 1) < 0.05


# ---------- dynamic RPA self-energy at k = 0 ----------
def lindhard(q, z):
    """Density response over its static long-wave value; z = frequency/(q vF)."""
    q, z = np.broadcast_arrays(q, np.asarray(z, complex))

    def psi(w):
        return w / 2 + (1 - w * w) / 4 * np.log((w + 1) / (w - 1))
    far = q * q / 4 - z * z
    is_far = np.abs(far) > 1e4
    zs = np.where(is_far, 1j, z)   # harmless placeholder where series is used
    full = (psi(zs + q / 2) - psi(zs - q / 2)) / q
    longwave = 1 - zs / 2 * np.log((zs + 1) / (zs - 1))
    near = np.where(q < 0.02, longwave, full)
    return np.where(is_far, 1 / (3 * np.where(is_far, far, 1)), near)


q0, nu0 = 0.7, 0.4


def response_integrand(u, k):
    delta = k * q0 * u + q0**2 / 2
    return k * k * delta / (delta**2 + nu0**2)


direct_response = dblquad(response_integrand, 0, 1, -1, 1)[0]
assert abs(lindhard(q0, 1j * nu0 / q0) - direct_response) < 1e-6


def correlation(kappa, mass_ratio, nodes=300):
    """Correlation energies at k = 0 of electron and test hole, both divided by
    the size of the exchange shift. kappa in kF; mass_ratio = electron/hole."""
    x, w = np.polynomial.legendre.leggauss(nodes)

    def log_grid(top):
        lo, hi = np.log(1e-6 * kappa), np.log(top)
        q = np.exp((hi + lo) / 2 + (hi - lo) / 2 * x)
        return q, w * (hi - lo) / 2 * q
    q, wq = log_grid(60.0)
    u = np.linspace(-18, 18, 181)
    wu = (u[1] - u[0]) / (2 * pi * np.cosh(u))

    def axis_part(ratio):
        z = 1j * ratio * q[:, None] / 2 * np.exp(u)[None, :]
        screen = kappa**2 / q[:, None]**2 * lindhard(q[:, None], z).real
        return float(wq @ ((-screen / (1 + screen)) @ wu))
    p, wp = log_grid(1.0)
    eps_real = 1 + kappa**2 / p**2 * lindhard(p, p / 2 + 1e-12j)
    residue = -float(wp @ (1 / eps_real - 1).real)
    return axis_part(1.0) + residue, axis_part(mass_ratio)


# ---------- example parameters: rough, in the regime of n-type 4H-SiC ----------
n_cm = 1e20
valleys = 3
m_heavy, m_light, m_hole = 0.6, 0.3, 1.0
eps_static, eps_fast = 10.0, 6.6
lattice_nm = 0.307
temperature = 300.0

coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9          # eV nm
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18             # eV nm^2
C = coulomb / eps_static
m_dos = (m_heavy * m_light**2)**(1 / 3)
a_star = hbar2_m / (m_dos * C)
mass_ratio = m_dos / m_hole


def gas(density_cm):
    """Fermi wave number, screening wave number (1/nm), exchange shift (eV)."""
    kf = (3 * pi**2 * density_cm * 1e-21 / valleys)**(1 / 3)
    return kf, np.sqrt(4 * valleys * kf / (pi * a_star)), 2 / pi * C * kf


def rpa_gap(density_cm):
    kf, kap, ex = gas(density_cm)
    ce, ch = correlation(kap / kf, mass_ratio)
    return ex * (1 - ce - ch)


# weak-coupling limits: each correlation shift is C*kappa/2, with opposite signs
limits = []
for kap in (1e-1, 1e-2, 1e-3):
    ce, ch = correlation(kap, mass_ratio)
    unit = pi * kap / 4
    limits.append((kap, ce / unit, ch / unit, 1 - ce - ch))
assert abs(limits[-1][1] - 1) < 0.05 and abs(limits[-1][2] + 1) < 0.05
sums = [abs(row[1] + row[2]) for row in limits]
assert sums[0] > sums[1] > sums[2] and sums[2] < 0.05

n = n_cm * 1e-21
kF, kappa, exchange = gas(n_cm)
E_F = hbar2_m * kF**2 / (2 * m_dos)
r_s = (3 / (4 * pi * n))**(1 / 3) / a_star
kT = sc.k * temperature / sc.e
thermal = thermal_factor(kT / E_F)
aniso = anisotropy_factor(m_heavy, m_light)
c_e, c_h = correlation(kappa / kF, mass_ratio)
coarse = correlation(kappa / kF, mass_ratio, 180)
assert max(abs(c_e - coarse[0]), abs(c_h - coarse[1])) < 2e-3
total = exchange * (1 - c_e - c_h)
slope = np.log(rpa_gap(1.2 * n_cm) / rpa_gap(n_cm / 1.2)) / np.log(1.44)


# random screened donors: second-order shift and rms potential
def donor_shift(density, kap, mass):
    return 4 * pi * density * C**2 * mass / (hbar2_m * kap**3)


def donor_integrand(q):
    potential = 4 * pi * C / (q * q + kappa**2)
    return n * potential**2 * 2 * m_dos / hbar2_m / (2 * pi**2)


donor_e = donor_shift(n, kappa, m_dos)
donor_h = donor_shift(n, kappa, m_hole)
assert abs(quad(donor_integrand, 0, np.inf)[0] / donor_e - 1) < 1e-6
rms = C * np.sqrt(2 * pi * n / kappa)
rms_direct = np.sqrt(n * quad(
    lambda r: 4 * pi * r * r * (C * np.exp(-kappa * r) / r)**2 if r > 0
    else 4 * pi * C**2, 0, 40 / kappa)[0])
assert abs(rms_direct / rms - 1) < 1e-6

# exchange across the zone: unscreened and with full overlap, an upper estimate
Q_M = 2 * pi / (np.sqrt(3) * lattice_nm)
across = 4 * pi * coulomb / Q_M**2
intervalley = across * n / 2 * (valleys - 1) / valleys
interband = across * n / 2

print("TESTS")
print(f"box Madelung constant (box side 1): {madelung:.5f}")
print(f"exponent of density from box sum: {box_exponent:.5f}")
print("weak coupling: kappa/kF, electron and hole correlation in units of")
print("C*kappa/2, RPA gap narrowing / exchange")
for row in limits:
    print(f"  {row[0]:.3f}  {row[1]:+.4f}  {row[2]:+.4f}  {row[3]:.6f}")
print("EXAMPLE INPUTS (rough, regime of n-type 4H-SiC)")
print(f"carrier density: {n_cm:.1e} cm^-3; valleys: {valleys}")
print(f"masses: {m_heavy}, {m_light}, {m_light}; hole: {m_hole} (free mass)")
print(f"permittivity static, fast: {eps_static}, {eps_fast}")
print(f"lattice constant: {lattice_nm} nm; temperature: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm; C: {C:.5f} eV nm")
print(f"density-of-states mass per valley: {m_dos:.4f} free mass")
print(f"effective Bohr radius: {a_star:.4f} nm; r_s: {r_s:.4f}")
print(f"kF: {kF:.4f} nm^-1; kappa: {kappa:.4f} nm^-1")
print(f"kappa/kF: {kappa / kF:.4f}")
print(f"n^(1/3) * Bohr radius: {n**(1 / 3) * a_star:.4f}")
print(f"Fermi energy: {1e3 * E_F:.2f} meV; kT: {1e3 * kT:.2f} meV")
print(f"exchange narrowing at band bottom: {1e3 * exchange:.2f} meV")
print(f"exchange lowering at Fermi level: {1e3 * exchange / 2:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"thermal factor on exchange: {thermal:.4f}")
print(f"mass-anisotropy factor on exchange: {aniso:.4f}")
print(f"exchange with fast permittivity: "
      f"{1e3 * exchange * eps_static / eps_fast:.2f} meV")
print(f"RPA correlation energy, electron: {1e3 * exchange * c_e:+.2f} meV")
print(f"RPA correlation energy, hole: {1e3 * exchange * c_h:+.2f} meV")
print(f"RPA gap narrowing, total: {1e3 * total:.2f} meV")
print(f"RPA total / exchange: {total / exchange:.4f}")
print(f"local density exponent of RPA total: {slope:.4f}")
print(f"donor second-order lowering, electron: {1e3 * donor_e:.2f} meV")
print(f"donor second-order lowering, hole: {1e3 * donor_h:.2f} meV")
print(f"rms screened donor potential: {1e3 * rms:.2f} meV")
print(f"zone-centre to M distance: {Q_M:.3f} nm^-1")
print(f"intervalley exchange, upper estimate: {1e3 * intervalley:.2f} meV")
print(f"interband exchange, upper estimate: {1e3 * interband:.2f} meV")
print("density (cm^-3), exchange (meV), RPA gap narrowing (meV)")
for dens in (2e19, 5e19, 1e20, 2e20):
    print(f"  {dens:.0e}  {1e3 * gas(dens)[2]:.2f}  {1e3 * rpa_gap(dens):.2f}")
print("all assertions hold")
```

Printed output:

```
TESTS
box Madelung constant (box side 1): 2.83730
exponent of density from box sum: 0.33332
weak coupling: kappa/kF, electron and hole correlation in units of
C*kappa/2, RPA gap narrowing / exchange
  0.100  +1.0199  -0.8839  0.989317
  0.010  +1.0281  -0.9754  0.999587
  0.001  +1.0072  -0.9956  0.999991
EXAMPLE INPUTS (rough, regime of n-type 4H-SiC)
carrier density: 1.0e+20 cm^-3; valleys: 3
masses: 0.6, 0.3, 0.3; hole: 1.0 (free mass)
permittivity static, fast: 10.0, 6.6
lattice constant: 0.307 nm; temperature: 300 K
EXAMPLE RESULTS
e^2/(4 pi eps0): 1.43996 eV nm; C: 0.14400 eV nm
density-of-states mass per valley: 0.3780 free mass
effective Bohr radius: 1.4000 nm; r_s: 0.9546
kF: 0.9956 nm^-1; kappa: 1.6482 nm^-1
kappa/kF: 1.6554
n^(1/3) * Bohr radius: 0.6498
Fermi energy: 99.92 meV; kT: 25.85 meV
exchange narrowing at band bottom: 91.27 meV
exchange lowering at Fermi level: 45.64 meV
NEGLECTED EFFECTS
thermal factor on exchange: 0.9320
mass-anisotropy factor on exchange: 0.9895
exchange with fast permittivity: 138.29 meV
RPA correlation energy, electron: +33.45 meV
RPA correlation energy, hole: -58.34 meV
RPA gap narrowing, total: 116.16 meV
RPA total / exchange: 1.2727
local density exponent of RPA total: 0.2610
donor second-order lowering, electron: 28.87 meV
donor second-order lowering, hole: 76.38 meV
rms screened donor potential: 88.91 meV
zone-centre to M distance: 11.816 nm^-1
intervalley exchange, upper estimate: 4.32 meV
interband exchange, upper estimate: 6.48 meV
density (cm^-3), exchange (meV), RPA gap narrowing (meV)
  2e+19  53.38  76.88
  5e+19  72.44  97.09
  1e+20  91.27  116.16
  2e+20  114.99  139.44
all assertions hold
```
